\section*{Layer-resolved density of states and evanescent tails at a semiconductor-insulator junction}

\section{One insulator site}

Attach a single insulator site of level $\varepsilon$ to the last site of a semiconductor through a real hopping $t_i$. Let $G_{00}$ be the retarded Green function on that last semiconductor site, with the attachment included. The Green function of the added site is
\begin{equation}
G_{11}=g+g\,t_iG_{00}t_i\,g,\qquad g=\frac{1}{E+i\eta-\varepsilon}.
\end{equation}
The first term is the isolated site. The second describes a path into the semiconductor and back. The density of states (DOS) is $\rho=-\mathrm{Im}\,G/\pi$. For $E\ne\varepsilon$ and $\eta\to0$, $g$ is real, so
\begin{equation}
\rho_1=\frac{t_i^2}{(E-\varepsilon)^2}\,\rho_0 .
\end{equation}
The insulator site has no state of its own at $E$; it shows the semiconductor's states, scaled by a real factor that is below one when $|E-\varepsilon|>|t_i|$. If $\rho_0=0$, nothing is transmitted. If $\eta$ is finite, $g$ adds a spurious density of about $\eta/[\pi(E-\varepsilon)^2]$, which does not come from the semiconductor. A chain of insulator sites keeps these features, and the factor becomes an exponential in depth.

\section{Model and complex band}

Each layer is a cell of length $a$ with sites $A,B$ at levels $\varepsilon_{A,B}=E_0\mp\Delta$. Every hopping inside a material is $t$. The semiconductor fills the left half-space and ends on $B$; the insulator starts on $A$; $t_i$ joins them. Energies are in eV from the semiconductor valence edge, and densities are per eV, cell and spin. The amplitudes obey
\begin{align}
(E-\varepsilon_A)A_n&=t(B_{n-1}+B_n),\\
(E-\varepsilon_B)B_n&=t(A_n+A_{n+1}).
\end{align}
Let each amplitude gain a factor $\lambda$ per cell. Multiplying the two equations and cancelling $A_nB_n$ gives
\begin{equation}
(E-\varepsilon_A)(E-\varepsilon_B)=t^2(1+\lambda^{-1})(1+\lambda)
=t^2(2+\lambda+\lambda^{-1}). \label{disp}
\end{equation}
With $x=E-E_0$ the left side is $x^2-\Delta^2$. A propagating wave has $\lambda=e^{ika}$, hence $x^2=\Delta^2+4t^2\cos^2(ka/2)$ and the gap is $2\Delta$. Near $k=\pi/a+q$ the cosine squared is $q^2a^2/4$, so $x\simeq\Delta+t^2a^2q^2/(2\Delta)$. Comparison with $\hbar^2q^2/2m$ gives the edge mass $m=\hbar^2\Delta/(t^2a^2)$.

In the gap $P=\Delta^2-x^2>0$, and Eq.~(\ref{disp}) reads $\lambda+\lambda^{-1}=-2-P/t^2$. Both roots are real and negative. The decaying one is $\lambda=-e^{-\kappa a}$, so $2\cosh\kappa a-2=P/t^2$, or
\begin{equation}
4t^2\sinh^2(\kappa a/2)=\Delta^2-(E-E_0)^2. \label{kappa}
\end{equation}
The decay is fastest at midgap and vanishes at both edges. Just below the conduction edge $E_c$, $P\simeq2\Delta(E_c-E)$ and $\kappa^2\simeq2m(E_c-E)/\hbar^2$, the parabolic result.

\section{Why the DOS tail has slope $2\kappa$}

Take the isolated insulator and put a unit source on $A_1$. The second amplitude equation gives
\begin{equation}
\beta\equiv\frac{B_n}{A_n}=\frac{t(1+\lambda)}{E-\varepsilon_B},
\end{equation}
and the source equation $(E-\varepsilon_A)A_1-tB_1=1$ gives $g_A=A_1=1/(E-\varepsilon_A-t\beta)$. From Eq.~(\ref{disp}), $(E-\varepsilon_A)(E-\varepsilon_B)=t^2(1+\lambda)^2/\lambda$, so $t\beta=(E-\varepsilon_A)\lambda/(1+\lambda)$ and
\begin{equation}
g_A=\frac{1+\lambda}{E-\varepsilon_A}. \label{gA}
\end{equation}
By reflection, the semiconductor ending on $B$ has $g_S=(1+\lambda_S)/(E-\varepsilon_B^S)$. In its band $|\lambda_S|=1$, and the retarded root is the one with $\mathrm{Im}\,g_S<0$.

Joining the halves gives $G_{00}=(g_S^{-1}-t_i^2g_A)^{-1}$ and $\rho_0=-\mathrm{Im}\,G_{00}/\pi$. On an insulator site $s$, $G_{ss}=g_{ss}+g_{s1}t_iG_{00}t_ig_{1s}$. All isolated-insulator functions are real in its gap, so $\rho_s=t_i^2g_{s1}^2\rho_0$. The source solution has $g_{s1}=g_A\lambda^{n-1}$ on $A_n$ and $\beta g_A\lambda^{n-1}$ on $B_n$. Adding the two sites,
\begin{equation}
\rho_n=t_i^2g_A^2(1+\beta^2)\,\rho_0\;e^{-2\kappa a(n-1)} . \label{tail}
\end{equation}
The amplitude decays with $\kappa$ and the density with $2\kappa$. The law holds from the first layer because this insulator has one decaying solution. With several, cross terms appear, and the slowest solution that is actually excited sets only the asymptotic slope. Equation~(\ref{tail}) requires $E$ to lie in the insulator gap and in a semiconductor band, with $\eta\to0$ and no second electrode.

\section{Scheme}

Number the cells of a finite region $j=1,\dots,N$: a few semiconductor cells, then the insulator. Let $H_j$ be the $2\times2$ cell matrix, $T_j$ the block from $j$ to $j+1$ (its one nonzero element joins $B_j$ to $A_{j+1}$), and $z=E+i\eta$. The leads enter through self-energies $\Sigma_{L,R}$.

For a lead, let $e_s$ and $e$ be the surface and interior cell matrices, $\alpha$ the coupling inward and $\beta_d$ the coupling outward. Interior rows read $(z-e)G_{n1}=\beta_dG_{n-1,1}+\alpha G_{n+1,1}$. Solving every second row and inserting it in its neighbours leaves the same form with twice the spacing:
\begin{align}
\gamma&=(z-e)^{-1},\qquad e_s\leftarrow e_s+\alpha\gamma\beta_d,\\
e&\leftarrow e+\alpha\gamma\beta_d+\beta_d\gamma\alpha,\qquad
\alpha\leftarrow\alpha\gamma\alpha,\qquad \beta_d\leftarrow\beta_d\gamma\beta_d .
\end{align}
When the couplings vanish, the surface function is $(z-e_s)^{-1}$.

In the region, let $g_j$ be the function of cell $j$ when the link to $j-1$ is cut. Restoring that link gives $G_{j+1,1}=g_{j+1}T_j^\dagger G_{j1}$. It also gives $G_{j+1,j+1}=g_{j+1}+g_{j+1}T_j^\dagger G_{j,j+1}$ with $G_{j,j+1}=G_{jj}T_jg_{j+1}$. These are the forward recursions below.

\begin{verbatim}
SigmaL, SigmaR from decimation of the two leads
S = SigmaR
for j = N down to 1:
    g[j] = inverse(z - H[j] - S - (SigmaL if j == 1))
    if j > 1: S = T[j-1] g[j] T[j-1]^dagger
D = C = g[1]
for j = 1 to N:
    if j > 1:
        D = g[j] + g[j] T[j-1]^dagger D T[j-1] g[j]
        C = g[j] T[j-1]^dagger C
    total[j]    = -Im trace(D) / pi
    injected[j] = trace(C GammaL C^dagger) / (2 pi)
\end{verbatim}

The last line isolates the states that come from the left. With $\Gamma=i(\Sigma-\Sigma^\dagger)$,
\begin{equation}
i(G-G^\dagger)=iG\left[(G^\dagger)^{-1}-G^{-1}\right]G^\dagger
=G(\Gamma_L+\Gamma_R+2\eta)G^\dagger ,
\end{equation}
because $(G^\dagger)^{-1}-G^{-1}=-2i\eta+\Sigma-\Sigma^\dagger$. Dividing by $2\pi$ and taking the trace over one cell gives the total DOS; its $\Gamma_L$ term is the injected part.

\section{Cost and numerical stability}

For $b$ orbitals per cell the sweeps cost $O(Nb^3)$ operations per energy and $O(Nb^2)$ storage. In a band, $\eta$ gives the wave number an imaginary part $\eta/\hbar v$, so $|\lambda|\simeq e^{-\eta a/\hbar v}$. Since each decimation doubles the spacing, the number of steps grows as $\log_2(\hbar v/\eta a)$. Reducing $\eta$ is therefore cheap in steps, but not unlimited: where a block to be inverted is nearly singular, round-off grows as $\eta$ falls. For the semiconductor used below at 2.34~eV, an eigenvalue of its cell matrix, the surface function has a relative error of about $10^{-9}$ at $\eta=10^{-7}$~eV and of order one at $10^{-13}$~eV in double precision.

The total DOS also contains the $\Gamma_R$ and $2\eta$ terms of the identity above. With an insulating right lead both are proportional to $\eta$ in the gap, and their sum does not decay with depth, so it eventually hides the tail. The injected part is built from products and keeps its relative accuracy until underflow. Its slope is also insensitive to $\eta$: $\ln|\lambda|$ is the real part of a function that is real on the gap axis up to a constant, so its first-order change under $E\to E+i\eta$ is imaginary.

The total DOS has a floor. In the bulk insulator the cell trace of $G$ at wave number $k=\theta/a$ is $2x/(x^2-\Delta^2-4t^2\cos^2(\theta/2))$. The denominator equals $-(P+2t^2+2t^2\cos\theta)$, and the average of $1/(u+w\cos\theta)$ over $\theta$ is $(u^2-w^2)^{-1/2}$ for $u>|w|$. Hence
\begin{equation}
\mathrm{Tr}\,G=-\frac{2x}{\sqrt D},\qquad D=(P+2t^2)^2-4t^4=P(P+4t^2).
\end{equation}
To first order in $\eta$, $\mathrm{Im}\,\mathrm{Tr}\,G=\eta\,d(\mathrm{Tr}\,G)/dE$. With $dD/dx=-4x(P+2t^2)$,
\begin{equation}
\rho_{\rm floor}=\frac{2\eta}{\pi}\,\frac{d}{dx}\frac{x}{\sqrt D}
=\frac{2\eta}{\pi}\,\frac{D+2x^2(P+2t^2)}{D^{3/2}} . \label{floor}
\end{equation}
The tail sinks below this floor near layer
\begin{equation}
n_*=1+\frac{\ln(\rho_1/\rho_{\rm floor})}{2\kappa a}. \label{nstar}
\end{equation}

\section{Worked junction}

The parameters are rough values in the regime of Si/SiO$_2$. The semiconductor has gap 1.1~eV, $t=1.7$~eV and $a=0.27$~nm; the insulator has gap 9.0~eV, $t=2.8$~eV and $a=0.30$~nm; $t_i=2.2$~eV. The insulator edges lie at $-4.7$ and 4.3~eV, so the offsets are 3.2~eV for electrons and 4.7~eV for holes. They are inputs. The edge masses are 0.199 and $0.486\,m_0$. The first is close to silicon's transverse mass; at a (100) surface the valleys with small parallel momentum have $0.92\,m_0$ along the normal, a value tried below.

Take $E=1.3$~eV, which is 0.2~eV above the semiconductor conduction edge and 3.0~eV below the insulator's. Then $x=1.5$~eV, $P=20.25-2.25=18$~eV$^2$, and
\begin{equation}
\sinh\frac{\kappa a}{2}=\frac{\sqrt{18}}{2(2.8)}=0.758,\qquad \kappa=4.66~\mathrm{nm}^{-1}.
\end{equation}
The density decays over $1/2\kappa=0.107$~nm and falls by a factor 0.061 per layer. The parabolic formula gives 6.19~nm$^{-1}$. Replacing $2\Delta=9$~eV by the true factor $E-E_v=6$~eV, with $E_v$ the insulator valence edge, lowers this to $6.19\sqrt{6/9}=5.05$; the lattice form, sinh instead of its argument, does the rest.

For the prefactor, $\lambda=-0.247$, $g_A=0.753/6.0=0.1255$~eV$^{-1}$ and $\beta=2.8(0.753)/(-3.0)=-0.703$. The semiconductor function is $g_S=0.225-1.483i$~eV$^{-1}$, which gives $\rho_0=0.303$~eV$^{-1}$. Equation~(\ref{tail}) yields
\begin{equation}
\rho_1=4.84(0.1255)^2(1.494)(0.303)=0.0345~\mathrm{eV}^{-1}.
\end{equation}
The recursion gives injected densities $3.45\times10^{-2}$, $2.11\times10^{-3}$ and $1.28\times10^{-4}$~eV$^{-1}$ in layers 1 to 3. Their slope over layers 1 to 8 returns $\kappa=4.66152$~nm$^{-1}$, equal to the complex-band value in all printed digits. At seven energies in the two semiconductor bands, the slope was tested against transfer-matrix eigenvalues; the largest relative difference was $9\times10^{-15}$. As a separate test of the recursion, the DOS was summed over the eigenstates of a chain of 800 semiconductor and 60 insulator cells at $\eta=0.02$~eV. Eight layers around the junction agreed at three energies to a relative $9\times10^{-11}$.

\section{Failure modes}

\subsection{Too much broadening}

At $\eta=10^{-3}$~eV, Eq.~(\ref{floor}) has $D=18(49.36)=888$~eV$^4$ and gives $2.50\times10^{-5}$~eV$^{-1}$, as found in layer 20. Equation~(\ref{nstar}) then gives $n_*=1+\ln(1381)/2.797=3.59$. A slope read from the total DOS of layers 1 to 5 is 3.00~nm$^{-1}$, far too small. It rises to 4.49 at $10^{-5}$~eV and 4.66 at $10^{-7}$~eV. Use the injected part, or stay well above the floor.

\subsection{No semiconductor states at the chosen energy}

At 0.55~eV both materials are gapped. With $\eta=10^{-7}$~eV the DOS settles at $2.09\times10^{-9}$~eV$^{-1}$, the floor, within about three layers. The small excess in the first layers comes mainly from semiconductor band states at other energies: their tails reach into the insulator, and the broadening spreads a little of their weight to 0.55~eV. It is proportional to $\eta$ and does not indicate states at this energy. The injected part does not remove this trap: here it is also proportional to $\eta$, and it decays cleanly with the complex-band value 4.84~nm$^{-1}$. A real tail is one that survives $\eta\to0$. A bound interface state would be a pole of $G_{00}$, that is $1=t_i^2g_Sg_A$. For $0<E<1.1$~eV, $g_A>0$ and $g_S<0$, so there is none.

If the insulator starts on $B$ instead, its surface function $(1+\lambda)/(E-\varepsilon_B)$ is negative too. Both functions decrease with energy in the gap, since $dg/dE=-\sum_i|\psi_i|^2/(E-E_i)^2$, so their product grows steadily. It starts from zero at the valence edge, where $\lambda_S\to-1$, and diverges at the conduction edge, where $1+\lambda_S$ vanishes only as the square root of the distance. There is exactly one bound state. It lies at 0.846~eV, and the slope of its density, $2\kappa$, gives $\kappa=4.788$~nm$^{-1}$, the complex-band value at that energy. A gap-state tail must be compared with $\kappa$ at the state's own energy.

\subsection{A second electrode}

Put the same semiconductor behind seven insulator layers, 2.1~nm. The DOS in layer 4 becomes 1.62 times the single-electrode value, and in layer 7 about $10^7$ times, because the second electrode sends in its own tail. The factor in the middle is not 2 because the contacts are not mirror images: one joins $B$ of the semiconductor to $A$ of the insulator, the other $B$ of the insulator to $A$ of the semiconductor.

The transmission $\mathrm{Tr}[\Gamma_RG_{N1}\Gamma_LG_{N1}^\dagger]$ is a safer probe of thickness. It falls from $1.09\times10^{-8}$ at 2.1~nm to $3.43\times10^{-17}$ at 4.2~nm, so $\kappa=\ln(3.18\times10^8)/(2\times2.1)=4.66$~nm$^{-1}$.

\subsection{Reading band edges too near the junction}

In layer 200, with $\eta=0.005$~eV, the DOS rises from 0.04 to 0.77~eV$^{-1}$ between 4.25 and 4.35~eV, around the insulator's conduction edge. Near the junction a threshold can mark a false edge, because the semiconductor's tail puts density inside the insulator gap. In layer 1 of this model the density starts from zero at the true edge, 4.3~eV, because the model semiconductor has no states between 3.99 and 4.3~eV. It rises only as the square root of $E-E_c$, to 0.06~eV$^{-1}$ at 4.35~eV against 0.77 in the bulk. With semiconductor states there, the rise would sit on a finite background. At 1.3~eV, a threshold of $10^{-3}$~eV$^{-1}$ would call layer 2 conducting and layer 3 insulating, and another threshold would move the boundary.

\section{What the junction changes, and the real oxide}

At fixed $E=1.3$~eV, three separate changes multiply the layer-2 density: lowering $t_i$ to 0.8~eV gives 0.21, raising layer 1 by 1~eV gives 0.77, and raising the semiconductor mass to $0.92\,m_0$ gives 0.90. In each case the slope over layers 2 to 8 stayed at $\kappa$ within the tested relative $10^{-5}$. With one decaying solution, the contact sets the amplitude and the uniform insulator beyond it sets the decay. With several, the contact also decides how strongly each is excited, and so the slope seen over the first layers.

For real Si/SiO$_2$ the gaps and offsets used here are typical, and the decay lies at the slow end of the reported range. The model's $\kappa$ corresponds to a parabolic mass of $0.486(4.66/6.19)^2\simeq0.28\,m_0$ at this barrier, whereas parabolic fits to tunnelling through the oxide scatter from roughly 0.3 to $0.5\,m_0$, or 4.9 to 6.3~nm$^{-1}$. Fitted masses depend on the assumed dispersion: $0.42\,m_0$ in the two-band form $\kappa^2=2mP/(2\Delta\hbar^2)$ means 4.7~nm$^{-1}$. An insulator hopping near 2.1~eV would bring Eq.~(\ref{kappa}) to about 6~nm$^{-1}$, but it would also raise the edge mass to $0.86\,m_0$, so this two-site model does not fit both at once. An oxide field of 5~MV/cm that lowers the barrier away from the silicon reduces the slope over layers 1 to 5 to 4.56~nm$^{-1}$. Image lowering, 0.09~eV at 0.5~nm depth with the static oxide permittivity 3.9, gives a local 4.63 if both insulator edges shift down together, and 4.57 if the valence edge rises by the same amount, as an image charge implies. The optical permittivity, about 2.15, is more apt for a fast tunnelling electron and gives 0.23~eV, with 4.58 and 4.43. A thermal energy at 300~K changes $\kappa$ by less than 0.5\%. Motion parallel to the interface is also omitted. If parallel momentum were conserved, the off-axis silicon valleys would decay faster, but by how much depends on the oxide bands. The continuum form $\kappa_{\rm eff}^2\simeq\kappa^2+k_\parallel^2$ gives about 11~nm$^{-1}$, yet $k_\parallel a\simeq3$ is outside its range; adding $4t^2\sin^2(k_\parallel a/2)$ to the right side of Eq.~(\ref{kappa}), a simple lattice form, gives about 7~nm$^{-1}$. An amorphous oxide need not conserve parallel momentum. Charge transfer, disorder and oxide defects are also absent, and defect states can put density in the gap that does not follow this tail. The numerical output below lists the remaining values.

\section*{Numbers as computed}
\begin{verbatim}
semiconductor: gap 1.10 eV, hopping 1.70 eV, cell 0.27 nm
insulator: gap 9.00 eV, hopping 2.80 eV, cell 0.30 nm
gap centres: semiconductor 0.55 eV, insulator -0.20 eV
junction hopping 2.20 eV; default eta 1e-07 eV
conduction offset 3.20 eV, valence offset 4.70 eV
edge masses: semiconductor 0.199, insulator 0.486 m0
reference energy 1.30 eV, barrier 3.00 eV
kappa from complex band 4.66152 1/nm
kappa from layer DOS, layers 1-8 4.66152 1/nm
DOS decay length 1/(2 kappa) 0.1073 nm
DOS factor per layer 0.06100
parabolic-band kappa 6.186 1/nm
largest kappa 4.9030 1/nm at -0.20 eV
closed-form layer-1 DOS 3.45322e-02 1/eV
total DOS in 1/eV: last semiconductor layer, then insulator layers 1-5
  E -0.50 eV: 2.560e-01 1.592e-02 8.450e-04 4.484e-05 2.381e-06 1.282e-07
  E  0.55 eV: 2.632e-08 3.927e-09 2.190e-09 2.093e-09 2.088e-09 2.088e-09
  E  1.30 eV: 3.206e-01 3.453e-02 2.106e-03 1.285e-04 7.840e-06 4.806e-07
  E  2.50 eV: 3.718e-01 2.889e-02 2.566e-03 2.280e-04 2.026e-05 1.804e-06
injected DOS at reference energy, layers 1-6, 1/eV:
  3.4532e-02 2.1064e-03 1.2849e-04 7.8375e-06 4.7807e-07 2.9162e-08
E -0.50 eV: kappa band 4.89374, layers 4.89374 1/nm
E  2.50 eV: kappa band 4.03484, layers 4.03484 1/nm
largest relative error: slope 9.1e-15, prefactor 1.7e-06
largest relative error against eigenstates 9.0e-11 (eta 0.02 eV)
floor at eta 1e-03 eV: formula 2.5001e-05, layer 20 2.5001e-05 1/eV
floor overtakes tail at layer 3.59
kappa from total DOS, layers 1-5, eta 1e-03 eV: 3.0042 1/nm
kappa from total DOS, layers 1-5, eta 1e-05 eV: 4.4862 1/nm
kappa from total DOS, layers 1-5, eta 1e-07 eV: 4.6593 1/nm
kappa from total DOS, layers 1-5, eta 1e-09 eV: 4.6615 1/nm
deep-layer DOS at 4.25, 4.35 eV: 0.0385, 0.7744 1/eV
deep-layer DOS at -4.65, -4.75 eV: 0.0385, 0.7748 1/eV
layer-2 DOS ratio, junction hopping 0.8 eV: 0.210
layer-2 DOS ratio, layer 1 raised 1 eV: 0.774
layer-2 DOS ratio, semiconductor mass 0.92 m0: 0.897
central-gap bound states: stated order 0, reversed 1
reversed order: bound energy 0.84570 eV
  its kappa: band 4.78810, eigenstate 4.78810 1/nm
second electrode at 2.1 nm: DOS ratio layer 4 1.6200, layer 7 1.203e+07
transmission: 2.1 nm 1.091e-08, 4.2 nm 3.429e-17
kappa from transmission 4.66152 1/nm
field 5 MV/cm: kappa over layers 1-5 4.5599 1/nm
image lowering at 0.5 nm (eps 3.9, 11.7): 0.0923 eV, kappa 4.6294 1/nm
kT at 300 K 0.02585 eV; kappa at E+kT 4.6528 1/nm
thermal parallel k 0.367 1/nm: kappa 4.6760 1/nm
off-axis valley k 9.89 1/nm, if conserved: kappa about 10.9 1/nm
\end{verbatim}
